# Thermionic barrier in linear response: conductance, thermopower and ZT

A thin semiconductor barrier between two electron reservoirs passes those electrons whose energy clears its top. For small voltages and small temperature differences it obeys the same linear equations as a thermoelectric element. This page derives its coefficients and its figure of merit $ZT$, finds the best barrier height, and applies the result to a model HgCdTe cooler.

## Premises and conventions

1. Reservoirs 1 and 2 are each in internal equilibrium, with temperatures $T_1,T_2$ and electrochemical potentials $\mu_1,\mu_2$. The contacts add no electrical or thermal resistance.
2. The top of the barrier lies at energy $U$. Electrons cross it without scattering. Every forward-moving state at the top is filled according to the reservoir it comes from. There is no tunnelling below the top and no reflection above it.
3. At the top, electrons have an isotropic parabolic mass $m$ and two spin states.
4. Electrons and phonons carry heat in parallel. The lattice conductance $K_l$ does not depend on the current. Holes and radiation carry nothing.
5. In the first part the electrons at the barrier top are nondegenerate, so their occupation is the Boltzmann factor. This premise is dropped later.

The elementary charge $e$ is positive and $k$ is Boltzmann's constant. All currents and conductances are per unit area. The current $J$ is $e$ times the net electron flux from 1 to 2, so it is positive when electrons move from 1 to 2. The driving forces are

$$V=\frac{\mu_1-\mu_2}{e},\qquad \Delta T=T_1-T_2 .$$

The barrier heights seen from the two sides are $\phi_1=U-\mu_1$ and $\phi_2=U-\mu_2$, hence $\phi_1-\phi_2=-eV$. At equilibrium both equal $\phi$, both temperatures equal $T$, and $b=\phi/kT$. Linear response means $e|V|\ll kT$, $|\Delta T|\ll T$ and $|b\,\Delta T|\ll T$.

## Step 1: the emitted current

Take one reservoir. An electron at the barrier top with forward wavevector $k_z>0$ and lateral wavevector $k_t$ has energy $U+\frac{1}{2}\hbar^2(k_z^2+k_t^2)/m$ and forward velocity $\hbar k_z/m$. Counting two spins, the emitted current is

$$J_R=e\,\frac{2}{(2\pi)^3}\int_0^\infty 2\pi k_t\,dk_t\int_0^\infty dk_z\,\frac{\hbar k_z}{m}\,f .$$

Introduce the scaled kinetic energies $u=\hbar^2k_t^2/2mkT$ and $v=\hbar^2k_z^2/2mkT$. Then

$$2\pi k_t\,dk_t=\frac{2\pi mkT}{\hbar^2}\,du,\qquad \frac{\hbar k_z}{m}\,dk_z=\frac{kT}{\hbar}\,dv .$$

The occupation depends on the sum $x=u+v$ alone. The strip between $x$ and $x+dx$ in the quadrant $u,v>0$ has area $x\,dx$. The double integral therefore becomes a single one:

$$J_R=A^*T^2\int_0^\infty x f\,dx,\qquad A^*=\frac{emk^2}{2\pi^2\hbar^3}.$$

With $f=e^{-b-x}$ and $\int_0^\infty xe^{-x}dx=1$,

$$J_R(\phi,T)=A^*T^2e^{-\phi/kT}.$$

This is the Richardson law, with the mass at the barrier top in $A^*$.

## Step 2: conductance and thermopower

The net current is the difference of the two emissions:

$$J=J_R(\phi_1,T_1)-J_R(\phi_2,T_2).$$

To first order each term is expanded about the common point $(\phi,T)$. The zeroth-order terms cancel, and only differences of the arguments remain:

$$J=\frac{\partial J_R}{\partial\phi}(\phi_1-\phi_2)+\frac{\partial J_R}{\partial T}(T_1-T_2).$$

A common shift of $\phi_1$ and $\phi_2$ drops out. It therefore does not matter, at this order, where along the voltage drop the barrier top sits.

The derivatives are

$$\frac{\partial J_R}{\partial\phi}=-\frac{J_R}{kT},\qquad \frac{\partial J_R}{\partial T}=\frac{J_R}{T}(b+2).$$

In the second, the constant term comes from $T^2$ and the $b$ from the exponential. Since $\phi_1-\phi_2=-eV$,

$$J=G\,V+G\alpha\,\Delta T,\qquad G=\frac{eJ_R}{kT},\qquad \alpha=\frac{k}{e}(b+2).$$

At open circuit $V=-\alpha\,\Delta T$, so $\alpha$ is the magnitude of the thermopower. The Seebeck coefficient with the usual sign is $-\alpha$, as the carriers are electrons.

## Step 3: heat carried by the electrons

An electron leaving reservoir 1 at energy $E$ removes the heat $E-\mu_1$. An electron arriving there delivers the same amount. Split this energy into $\phi_1$ and the kinetic energy $xkT$ at the barrier top. The emitted flux of kinetic energy is

$$w(\phi,T)=\frac{A^*T^2}{e}\int_0^\infty x\,(xkT)\,e^{-b-x}dx=\frac{2kT}{e}J_R=2\,\frac{kA^*}{e}T^3e^{-\phi/kT},$$

because $\int_0^\infty x^2e^{-x}dx=2$. The electronic heat current out of reservoir 1 is then

$$Q_e=\frac{\phi_1}{e}J+w(\phi_1,T_1)-w(\phi_2,T_2).$$

The current $J$ is already of first order, so $\phi_1$ may be replaced by $\phi$. The derivatives of $w$ are

$$\frac{\partial w}{\partial\phi}=-\frac{2J_R}{e},\qquad \frac{\partial w}{\partial T}=\frac{2kJ_R}{e}(b+3),$$

which gives

$$Q_e=\frac{\phi}{e}J+2J_RV+\frac{2kJ_R}{e}(b+3)\,\Delta T .$$

Thermal conductance is defined at zero current, so $V$ must be eliminated in favour of $J$. Step 2 gives $V=J/G-\alpha\,\Delta T$, and therefore

$$2J_RV=\frac{2kT}{e}J-\frac{2kJ_R}{e}(b+2)\,\Delta T .$$

Inserting this leaves

$$Q_e=\frac{\phi+2kT}{e}J+\frac{2kJ_R}{e}\big[(b+3)-(b+2)\big]\Delta T=\alpha T\,J+K_e\,\Delta T,$$

$$K_e=\frac{2kJ_R}{e}.$$

The Peltier coefficient is $\alpha T$, as the Kelvin relation demands. The large terms in $b$ have cancelled from $K_e$: at open circuit the thermovoltage drives back as many electrons as the temperature difference sends forward, and the surplus heat comes from the spread of their energies.

## Step 4: the figure of merit

The total thermal conductance is $K=K_e+K_l$. With $ZT=\alpha^2GT/K$,

$$\alpha^2GT=\frac{k^2}{e^2}(b+2)^2\,\frac{eJ_R}{k}=\frac{kJ_R}{e}(b+2)^2 .$$

Dividing by $K$ and cancelling $kJ_R/e$ gives the main result:

$$\boxed{ZT=\frac{(b+2)^2}{2+\dfrac{eK_l}{kJ_R}}}$$

### What this means for a cooler

Let reservoir 1 be the cold side, with $\Delta T=-\theta$ and $\theta>0$. To first order the cooling flux is $Q=\alpha TJ-K\theta$. The electrical power is $JV=J^2/G+\alpha\theta J$. Define the scaled current $j=\alpha TJ/(K\theta)$ and write $z=ZT$. Then

$$Q=K\theta\,(j-1),\qquad JV=\frac{K\theta^2}{T}\left(j+\frac{j^2}{z}\right).$$

To leading order the Carnot coefficient of performance is $T/\theta$. The fraction of it that is reached is

$$r=\frac{Q}{JV}\,\frac{\theta}{T}=\frac{z(j-1)}{zj+j^2},\qquad \frac{dr}{dj}=\frac{z\,(z+2j-j^2)}{(zj+j^2)^2}.$$

For $j>1$ the derivative changes sign once, from plus to minus, at $j=1+\sqrt{1+z}$. Substitution gives

$$r_{\max}=\frac{\sqrt{1+ZT}-1}{\sqrt{1+ZT}+1}.$$

This rises with $ZT$, so the best barrier for linear-response efficiency is the one with the largest $ZT$.

## Step 5: the best barrier height under Boltzmann statistics

Raising the barrier increases the heat per electron but reduces the current exponentially. To see the trade, collect everything independent of $b$ in one number:

$$\lambda=\frac{eK_l}{kA^*T^2},\qquad ZT=\frac{(b+2)^2}{2+\lambda e^b}.$$

For $b>-2$ the logarithmic derivative is

$$\frac{d\ln ZT}{db}=\frac{2}{b+2}-\frac{\lambda e^b}{2+\lambda e^b}=\frac{4-\lambda be^b}{(b+2)(2+\lambda e^b)} .$$

It is positive for $-2<b\le0$. For $b>0$ the product $be^b$ increases steadily from zero, so the derivative vanishes once. The unique maximum $b_B$ satisfies

$$b_Be^{b_B}=\frac4\lambda,\qquad b_B=W(4/\lambda),$$

where $W$ is the principal branch of the Lambert function. At this point $\lambda e^{b_B}=4/b_B$, so

$$ZT_{\max}=\frac{(b_B+2)^2}{2+4/b_B}=\frac{b_B(b_B+2)}{2}.$$

When the lattice dominates, $\lambda\to\infty$ and $b_B\to0$. This agrees with maximizing $(b+2)^2e^{-b}$ directly, since its logarithmic derivative $2/(b+2)-1$ vanishes at $b=0$.

### The optimum undermines its own premise

The ratio of Boltzmann to Fermi occupation at the barrier top is

$$\frac{e^{-b}}{1/(e^b+1)}=1+e^{-b}.$$

At $b=3$ the excess is 5.0 percent. At $b=0$ the Boltzmann factor is twice the Fermi value.

An optimum at $b_B=3$ requires $\lambda=4/(3e^3)$, which is 0.0664, and has $ZT$ = 7.5. A larger $\lambda$ gives a smaller $b_B$ and a smaller $ZT_{\max}$. So every Boltzmann optimum with $ZT$ below 7.5 lies at a barrier lower than $3kT$. There the Boltzmann factor exceeds the Fermi occupation at the barrier top by more than the fraction $e^{-3}$, and the excess $e^{-b}$ grows as the barrier falls.

## Step 6: the same derivation with Fermi statistics

Replace the occupation by $f=1/(e^{x+b}+1)$, set $\eta=-b$, and define

$$F_n(\eta)=\frac{1}{n!}\int_0^\infty\frac{x^n\,dx}{e^{x-\eta}+1},\qquad F_0=\ln(1+e^\eta).$$

Integration by parts gives $dF_n/d\eta=F_{n-1}$ for $n\ge1$. We extend the notation by $F_{-1}=dF_0/d\eta=1/(1+e^{-\eta})$.

The integrals of Steps 1 and 3 become

$$J_R=A^*T^2F_1,\qquad w=2\,\frac{kA^*T^3}{e}F_2 .$$

At fixed $\phi$, $\partial\eta/\partial T=b/T$; at fixed $T$, $\partial\eta/\partial\phi=-1/kT$. Repeating Step 2,

$$G=\frac{eA^*T}{k}F_0,\qquad \alpha=\frac ke s,\qquad s=b+\frac{2F_1}{F_0}.$$

For the heat current, Step 3 now reads

$$Q_e=\frac{\phi}{e}J+2J_RV+2\,\frac{kA^*T^2}{e}(3F_2+bF_1)\,\Delta T .$$

Substituting $V=J/G-\alpha\,\Delta T$ again makes the coefficient of $J$ equal to $\alpha T$. In the coefficient of $\Delta T$ the terms $2bF_1$ cancel, leaving

$$K_e=\frac{kA^*T^2}{e}\,c,\qquad c=6F_2-\frac{4F_1^2}{F_0}.$$

Hence

$$ZT=\frac{F_0s^2}{c+\lambda}.$$

For $b\gg1$ every $F_n$ tends to $e^{-b}$. Then $s\to b+2$ and $c\to2e^{-b}$, and the boxed result returns.

### Lattice-dominated limit

For $\lambda\gg c$ the quantity to maximize is $p=F_0s^2=N^2/F_0$, with $N=2F_1-\eta F_0$. Its derivative is $dN/d\eta=F_0-\eta F_{-1}$. Setting $2N'/N=F_{-1}/F_0$ and clearing denominators gives

$$2F_0^2-\eta F_0F_{-1}-2F_1F_{-1}=0 .$$

A numerical search over $-3\le b\le3$ puts the maximum at $b$ = −0.668, where $p$ = 4.06. The Boltzmann counterpart is $b=0$ with $(b+2)^2e^{-b}=4$. Fermi statistics thus moves the optimal barrier top below the electrochemical potential.

Such a barrier still needs an emitter that can fill its states. If the emitter's electrochemical potential lies $\zeta$ above its band edge, the barrier step is $\phi+\zeta$. This is positive when $\zeta>-\phi$, so a negative $\phi$ requires a degenerate emitter.

## Numerical illustration: a model HgCdTe barrier cooler

The cooler works at $T$ = 150 K. The barrier is a model layer with these assumed parameters: effective mass 0.03 $m_e$, thickness $L$ = 200 nm, and lattice thermal conductivity $\kappa$ = 1 W/(m K). Electron transport across the layer is taken as ballistic. Phonon transport is taken as diffusive, so $K_l=\kappa/L$.

**Scales.** The thermal energy $kT$ is 12.9 meV. The Richardson constant is $A^*$ = 3.61 A/(cm² K²), and the lattice conductance is $K_l$ = 5.00 × 10⁶ W/(m² K). Together they give

$\lambda$ = 71.5.

**Boltzmann optimum.** Solving $be^b=4/\lambda$ gives $b_B$ = 0.0530, or $\phi$ = 0.685 meV. The formula $b_B(b_B+2)/2$ then gives $ZT$ = 0.0544. At this barrier the Boltzmann factor is 1.95 times the Fermi occupation at the barrier top, so the nondegenerate premise fails at the optimum.

**Fermi optimum.** Maximizing $F_0s^2/(c+\lambda)$ numerically over $-3\le b\le3$ gives $b_F$ = −0.541, or $\phi$ = −6.99 meV. The barrier top lies below the electrochemical potential. The table evaluates both formulas at three barrier heights.

| Barrier | $b$ | $ZT$, Boltzmann | $ZT$, Fermi |
|---|---|---|---|
| High barrier | 3 | 0.0174 | 0.0171 |
| Boltzmann optimum | 0.0530 | 0.0544 | 0.0531 |
| Fermi optimum | −0.541 | 0.0488 | 0.0550 |

At the Fermi optimum the ratio $K_l/K_e=\lambda/c$ is 31.8, so the model device is lattice-dominated. Its greatest linear-response efficiency is 1.34 percent of the Carnot value. Lowering the barrier from $3kT$ to the Fermi optimum raises $ZT$ by a factor of 3.21.